# Direction-averaged screening and the GW head in a uniaxial insulator: test program

```python
"""
Result under test: for a uniaxial insulator with in-plane permittivity p and
axial permittivity a > p, the direction average of the long-wavelength inverse
dielectric function 1/(p sin^2 + a cos^2) is
    A = arctan(sqrt(a/p - 1)) / sqrt(p (a - p)),
and the Gamma-cell (head) part of the GW gap is v0*A, v0 = e^2 Q/(2 pi^2 eps0),
with Q the radius of the sphere that has the volume of one q-mesh cell.
Occupied head: -v0 (1 + A)/2.  Empty head: -v0 (1 - A)/2.
Energies are in eV, lengths in nm, wavenumbers in 1/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

pi = np.pi
COUL = sc.e / sc.epsilon_0 * 1e9                      # e^2/eps0 in eV nm
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18         # hbar^2/2m in eV nm^2


def mean_inverse(p, a):
    """Closed form of the direction average, for either order of p and a."""
    x = a / p - 1
    if x > 0:
        return np.arctan(np.sqrt(x)) / (p * np.sqrt(x))
    if x < 0:
        return np.arctanh(np.sqrt(-x)) / (p * np.sqrt(-x))
    return 1 / p


def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


# --- Angular average by quadrature, crystal axis tilted from the polar axis ---
def tilted_average(p, a):
    mu, w = np.polynomial.legendre.leggauss(80)
    phi = np.arange(160) * 2 * pi / 160
    m, f = np.meshgrid(mu, phi, indexing="ij")
    s = np.sqrt(1 - m**2)
    q = np.stack([s * np.cos(f), s * np.sin(f), m], axis=-1)
    axis = np.array([0.48, 0.64, 0.60])
    tensor = p * np.eye(3) + (a - p) * np.outer(axis, axis)
    form = np.einsum("...i,ij,...j->...", q, tensor, q)
    return np.sum(w * np.mean(1 / form, axis=1)) / 2


for p_test, a_test in [(6.8, 8.4), (2.0, 15.0), (9.0, 4.0)]:
    assert abs(tilted_average(p_test, a_test)
               / mean_inverse(p_test, a_test) - 1) < 1e-9

# --- Local fields: plane-wave dielectric matrix of a columnar medium ---
# Local permittivity 6 + 2.4 (cos x + cos y), uniform along z.
g_list = [(i, j) for i in range(-4, 5) for j in range(-4, 5)]
g_vec = np.array([(i, j, 0.0) for i, j in g_list])
zero = g_list.index((0, 0))
step = np.abs(g_vec[:, None, :] - g_vec[None, :, :]).sum(axis=2)
fourier = np.where(step == 0, 6.0, np.where(step == 1, 1.2, 0.0))


def inverse_head(direction):
    k = g_vec + 1e-4 * np.asarray(direction)
    k = k / np.linalg.norm(k, axis=1)[:, None]
    return np.linalg.inv(fourier * (k @ k.T))[zero, zero]


col_p = 1 / inverse_head([1, 0, 0])
col_a = 1 / inverse_head([0, 0, 1])
assert abs(col_a - 6) < 1e-6 and col_p < 5.9          # local fields lower p
mu_n, mu_w = gauss01(12)
col_mean = 0.0
for m, w in zip(mu_n, mu_w):
    for f in (0.2, 0.9, 2.3):
        s = np.sqrt(1 - m * m)
        h = inverse_head([s * np.cos(f), s * np.sin(f), m])
        assert abs(h * (col_p * s * s + col_a * m * m) - 1) < 1e-5
        col_mean += w * h / 3
assert abs(col_mean / mean_inverse(col_p, col_a) - 1) < 1e-5

# --- Weak anisotropy: second-order coefficients of two averages ---
D = 0.01
p_w, a_w = 10 * (1 - D / 3), 10 * (1 + 2 * D / 3)
assert abs((10 * mean_inverse(p_w, a_w) - 1) / D**2 - 4 / 45) < 1e-3
assert abs((10 * (2 / p_w + 1 / a_w) / 3 - 1) / D**2 - 2 / 9) < 2e-3

# --- Example parameters: rough typical values for rutile TiO2 ---
p, a = 6.8, 8.4
cell_a, cell_c = 0.46, 0.30
electrons = 32                      # two formula units, 16 valence electrons each
gap, hole_mass = 3.0, 1.0           # eV, electron masses
phonon, eps_static = 0.10, 100.0    # eV, lattice included
qp_shift = 0.75                     # eV, outward shift of each band edge
temperature = 300.0
volume = cell_a**2 * cell_c
A = mean_inverse(p, a)
eps_mean = (2 * p + a) / 3
three_axis = (2 / p + 1 / a) / 3
assert 1 / eps_mean < A < three_axis


def mesh_data(n1, n3):
    b = np.array([2 * pi / (n1 * cell_a)] * 2 + [2 * pi / (n3 * cell_c)])
    radius = (6 * pi**2 / (n1 * n1 * n3 * volume)) ** (1 / 3)
    return b, radius


def form(x, y, z):
    return p * (x * x + y * y) + a * z * z


def box_integral(b):
    """Integral of 1/(q.eps.q) over the box, as a flux through its faces."""
    x, w = np.polynomial.legendre.leggauss(40)
    total = 0.0
    for i in range(3):
        j, k = [n for n in range(3) if n != i]
        r = [None] * 3
        r[i] = b[i] / 2
        r[j], r[k] = x[:, None] * b[j] / 2, x[None, :] * b[k] / 2
        total += b[i] * b[j] * b[k] / 4 * np.sum(np.outer(w, w) / form(*r))
    return total


def punctured_sum(b, n, weight):
    r = np.arange(-n, n + 1)
    x, y, z = np.meshgrid(r * b[0], r * b[1], r * b[2],
                          indexing="ij", sparse=True)
    f = form(x, y, z)
    f[n, n, n] = 1.0
    val = weight(x, y, z) / f
    val[n, n, n] = 0.0
    return np.prod(b) * val.sum()


def mesh_constant(b, strength=0.5):
    """Leading error (integral minus sum without q = 0) of the q mesh."""
    s = strength / max(p * b[0]**2, a * b[2]**2)
    tot = punctured_sum(b, 24, lambda x, y, z: np.exp(-s * form(x, y, z)))
    return 2 * pi**1.5 / np.sqrt(s * p * p * a) - tot + s * np.prod(b)


b, Q = mesh_data(4, 6)
v0 = COUL * Q / (2 * pi**2)

# Sphere integral in cylindrical coordinates, radial part done in closed form
slab = quad(lambda z: 2 * pi / p * np.log(
    (p * (Q * Q - z * z) + a * z * z) / (a * z * z)), 0, Q)[0]
assert abs(COUL * slab / (2 * pi)**3 / (v0 * A) - 1) < 1e-7

# Box integral: the part outside the half-size box must be one half of it
x, w = np.polynomial.legendre.leggauss(8)
nodes = np.concatenate([(x + 1) / 8 + c for c in (-0.5, -0.25, 0.0, 0.25)])
wts = np.tile(w / 8, 4)
X, Y, Z = np.meshgrid(nodes, nodes, nodes, indexing="ij")
outer = np.maximum(np.maximum(abs(X), abs(Y)), abs(Z)) > 0.25
W = wts[:, None, None] * wts[None, :, None] * wts[None, None, :]
shell = np.prod(b) * np.sum(W * outer / form(X * b[0], Y * b[1], Z * b[2]))
assert abs(2 * shell / box_integral(b) - 1) < 1e-6

# Mesh constant: independent of the Gaussian, and confirmed by mesh halving
C = mesh_constant(b)
assert abs(mesh_constant(b, 0.3) / C - 1) < 1e-6
s_iso = 0.04 / b[0]**2
exact = 2 * pi * A * np.sqrt(pi / s_iso)
err_head, err_full = [], []
for scale, n in ((1.0, 28), (0.5, 45)):
    part = punctured_sum(b * scale, n,
                         lambda x, y, z: np.exp(-s_iso * (x*x + y*y + z*z)))
    err_head.append(exact - part - 4 * pi * A * Q * scale)
    err_full.append(exact - part - C * scale)
ratio_head = err_head[0] / err_head[1]
ratio_full = err_full[0] / err_full[1]
assert 1.8 < ratio_head < 2.1 and 7.5 < ratio_full < 8.5

# --- Frequency dependence: one oscillator per axis, common plasma energy ---
density = electrons / volume
plasma = np.sqrt(density * COUL * 2 * KIN)
assert abs(plasma / (sc.hbar / sc.e * np.sqrt(
    density * 1e27 * sc.e**2 / (sc.epsilon_0 * sc.m_e))) - 1) < 1e-9
osc_p, osc_a = plasma / np.sqrt(p - 1), plasma / np.sqrt(a - 1)


def correlation(shift):
    """Head correlation energy / v0, occupied state, at band energy + shift."""
    total = 0.0
    for m, w in zip(*gauss01(40)):
        s = np.array([np.sqrt(1 - m * m), m])
        val, vec = np.linalg.eigh(np.diag([osc_p**2, osc_a**2])
                                  + plasma**2 * np.outer(s, s))
        pole = np.sqrt(val)
        total += w * np.sum(plasma**2 * (s @ vec)**2
                            / (2 * pole * (pole + shift)))
    return total


def screened_loss(omega):
    return 1 - mean_inverse(1 + plasma**2 / (osc_p**2 + omega**2),
                            1 + plasma**2 / (osc_a**2 + omega**2))


assert abs(correlation(0.0) - (1 - A) / 2) < 1e-9
imag_axis = quad(lambda t: screened_loss(np.tan(t)), 0, pi / 2,
                 limit=200)[0] / pi                   # shift of +1 eV
assert abs(imag_axis - correlation(1.0)) < 1e-6
off_shell = v0 * (correlation(-qp_shift) - correlation(0.0))

# --- Dispersion of the permittivity with q, Thomas-Fermi interpolation ---
fermi = KIN * (3 * pi**2 * density) ** (2 / 3)
kappa2 = COUL * 1.5 * density / fermi


def gas(energy):
    return (energy / KIN) ** 1.5 / (3 * pi**2)


dE = 1e-3
assert abs(COUL * (gas(fermi + dE) - gas(fermi - dE)) / (2 * dE)
           / kappa2 - 1) < 1e-6
t, wt = gauss01(30)
chi = p - 1 + (a - p) * t[:, None]**2
eps_q = 1 + 1 / (1 / chi + (Q * t[None, :])**2 / kappa2)
dispersion = v0 * (wt @ (1 / eps_q) @ wt - A)

# --- Loss of band overlap inside the sphere, two-band estimate ---
kane = gap * (1 + 1 / hole_mass)
metric = KIN * kane / gap**2
k = 0.01
ham = KIN * k * k * np.eye(2) + np.array(
    [[gap, np.sqrt(KIN * kane) * k], [np.sqrt(KIN * kane) * k, 0.0]])
val, vec = np.linalg.eigh(ham)
assert abs(vec[0, 0]**2 / k**2 / metric - 1) < 1e-3
assert abs(-KIN * k * k / val[0] / hole_mass - 1) < 1e-3
overlap_loss = metric * Q**2 / 3

# --- Lattice polarization inside the sphere, weak-coupling Froehlich ---
contrast = A - 1 / eps_static
pref = COUL / (2 * pi**2) * contrast / 2
k_ph = np.sqrt(phonon / KIN)
lattice = pref * quad(lambda q: phonon / (phonon + KIN * q * q), 0, Q)[0]
whole = pref * quad(lambda q: phonon / (phonon + KIN * q * q), 0, np.inf)[0]
alpha = (sc.e**2 / (4 * pi * sc.epsilon_0 * sc.hbar) * contrast
         * np.sqrt(sc.m_e / (2 * phonon * sc.e)))
assert abs(whole / (alpha * phonon) - 1) < 1e-6
assert abs(lattice / (pref * k_ph * np.arctan(Q / k_ph)) - 1) < 1e-8
bose = 1 / np.expm1(phonon * sc.e / (sc.k * temperature))

to_ev = COUL / (2 * pi)**3
print(f"in-plane, axial permittivity: {p:.1f}, {a:.1f}")
print(f"cell edges a, c: {cell_a:.2f}, {cell_c:.2f} nm")
print(f"cell volume: {volume:.5f} nm^3")
print(f"sqrt(a/p - 1): {np.sqrt(a/p - 1):.5f}")
print(f"arctangent: {np.arctan(np.sqrt(a/p - 1)):.5f} rad")
print(f"sqrt(p(a - p)): {np.sqrt(p*(a - p)):.5f}")
print(f"average inverse A: {A:.6f};  1/A: {1/A:.4f}")
print(f"mean permittivity: {eps_mean:.4f}; its inverse: {1/eps_mean:.6f}")
print(f"three-axis average of inverse: {three_axis:.6f}")
for name, value in [("inverse of mean", 1 / eps_mean),
                    ("three-axis average", three_axis),
                    ("in-plane direction only", 1 / p),
                    ("axial direction only", 1 / a)]:
    print(f"error of {name}: {100*(value/A - 1):+.2f} %")
print(f"columnar test medium p, a: {col_p:.4f}, {col_a:.4f}")
print(f"columnar average, matrix: {col_mean:.6f}; "
      f"formula: {mean_inverse(col_p, col_a):.6f}")
print(f"mesh 4x4x6 spacings: {b[0]:.4f}, {b[2]:.4f} 1/nm")
print(f"sphere radius Q: {Q:.4f} 1/nm")
print(f"e^2/(2 pi^2 eps0): {COUL/(2*pi**2):.5f} eV nm")
print(f"bare head v0: {v0:.4f} eV")
print(f"occupied head: {-v0*(1 + A)/2:.4f} eV")
print(f"empty head: {-v0*(1 - A)/2:.4f} eV")
print(f"head part of gap v0*A: {v0*A:.4f} eV = {1000*v0*A:.1f} meV")
for n1, n3 in [(4, 6), (8, 12), (4, 4)]:
    bb, qq = mesh_data(n1, n3)
    print(f"mesh {n1}x{n1}x{n3} gap part, sphere / true cell / full constant: "
          f"{to_ev*4*pi*A*qq:.4f} / {to_ev*box_integral(bb):.4f} / "
          f"{to_ev*mesh_constant(bb):.4f} eV")
print(f"error ratio on mesh halving, sphere head: {ratio_head:.3f}")
print(f"error ratio on mesh halving, full constant: {ratio_full:.3f}")
print(f"valence electrons per cell: {electrons}")
print(f"plasma energy: {plasma:.2f} eV")
print(f"oscillator energies in-plane, axial: {osc_p:.2f}, {osc_a:.2f} eV")
print(f"correlation/v0 at band energy: {correlation(0.0):.6f}")
print(f"correlation/v0 at +1 eV, poles: {correlation(1.0):.6f}; "
      f"imaginary axis: {imag_axis:.6f}")
print(f"assumed outward shift of each edge: {qp_shift:.2f} eV")
print(f"off-band-energy change, valence head: {off_shell:+.4f} eV")
print(f"Thomas-Fermi wavenumber: {np.sqrt(kappa2):.2f} 1/nm")
print(f"permittivity dispersion, change of gap part: {dispersion:+.4f} eV")
print(f"assumed gap: {gap:.1f} eV; hole mass: {hole_mass:.1f} m_e")
print(f"mean overlap loss in sphere, lowest order in q: {100*overlap_loss:.2f} %")
print(f"assumed phonon energy: {phonon:.2f} eV; "
      f"static permittivity: {eps_static:.0f}")
print(f"Froehlich coupling (mass 1 m_e): {alpha:.3f}")
print(f"lattice shift inside sphere, per band edge: {lattice:.4f} eV")
print(f"lattice shift, all q, per band edge: {whole:.4f} eV")
print(f"phonon occupation at {temperature:.0f} K: {bose:.4f}")
print("checks complete")
```

Running it gives:

```
in-plane, axial permittivity: 6.8, 8.4
cell edges a, c: 0.46, 0.30 nm
cell volume: 0.06348 nm^3
sqrt(a/p - 1): 0.48507
arctangent: 0.45163 rad
sqrt(p(a - p)): 3.29848
average inverse A: 0.136921;  1/A: 7.3035
mean permittivity: 7.3333; its inverse: 0.136364
three-axis average of inverse: 0.137722
error of inverse of mean: -0.41 %
error of three-axis average: +0.58 %
error of in-plane direction only: +7.40 %
error of axial direction only: -13.05 %
columnar test medium p, a: 5.4692, 6.0000
columnar average, matrix: 0.177249; formula: 0.177249
mesh 4x4x6 spacings: 3.4148, 3.4907 1/nm
sphere radius Q: 2.1339 1/nm
e^2/(2 pi^2 eps0): 0.91671 eV nm
bare head v0: 1.9562 eV
occupied head: -1.1120 eV
empty head: -0.8442 eV
head part of gap v0*A: 0.2678 eV = 267.8 meV
mesh 4x4x6 gap part, sphere / true cell / full constant: 0.2678 / 0.2634 / 0.3049 eV
mesh 8x8x12 gap part, sphere / true cell / full constant: 0.1339 / 0.1317 / 0.1524 eV
mesh 4x4x4 gap part, sphere / true cell / full constant: 0.3066 / 0.2927 / 0.3153 eV
error ratio on mesh halving, sphere head: 1.944
error ratio on mesh halving, full constant: 8.001
valence electrons per cell: 32
plasma energy: 26.36 eV
oscillator energies in-plane, axial: 10.95, 9.69 eV
correlation/v0 at band energy: 0.431539
correlation/v0 at +1 eV, poles: 0.416825; imaginary axis: 0.416825
assumed outward shift of each edge: 0.75 eV
off-band-energy change, valence head: +0.0230 eV
Thomas-Fermi wavenumber: 24.34 1/nm
permittivity dispersion, change of gap part: +0.0037 eV
assumed gap: 3.0 eV; hole mass: 1.0 m_e
mean overlap loss in sphere, lowest order in q: 3.86 %
assumed phonon energy: 0.10 eV; static permittivity: 100
Froehlich coupling (mass 1 m_e): 1.480
lattice shift inside sphere, per band edge: 0.0868 eV
lattice shift, all q, per band edge: 0.1480 eV
phonon occupation at 300 K: 0.0213
checks complete
```
